# Why odd ionic cores halve the polarization branch spacing: verification in Python

```python
# Result under test: in a spin-paired insulator the electronic polarization has
# branches 2 e R / V apart; the total has branches g e R / V apart, where
# g = gcd(2, all core charges), so an odd core gives the single-charge spacing.
# e: elementary charge, R: lattice vector (here c along z), V = a*a*c: cell volume.
# Model: A and B sites alternate along z in rows a distance 'offset' apart.
# Polarizations inside the program are in units of e c / V = e / a^2.
# Core charge = nucleus plus frozen closed shells, in units of e.
import math
import numpy as np
from scipy import constants as const

a, c = 0.40, 0.41              # cell edges, nm
offset = 0.20                  # sideways distance of A and B rows, nm
decay = 0.04                   # decay length of hopping, nm
t_ref = 1.5                    # hopping at the centred geometry, eV
half_split = 1.0               # half of the A-B site energy difference, eV
u_polar = 0.025                # polar displacement of B, nm
N_K = 400
kappa = 2 * np.pi * np.arange(N_K) / N_K      # k times c


def hop(dz):
    ref = math.hypot(c / 2, offset)
    return t_ref * np.exp(-(np.sqrt(dz**2 + offset**2) - ref) / decay)


def bloch(zA, zB, half, bias=0.0, deep=False, kc=kappa):
    """Bloch matrices; 'deep' adds a second, low-lying orbital on B."""
    m = np.arange(-4, 5)
    dz = zB - zA + m * c
    f = (hop(dz) * np.exp(bias * np.sign(dz))) @ np.exp(1j * np.outer(m, kc))
    n = 3 if deep else 2
    H = np.zeros((len(kc), n, n), complex)
    H[:, 0, 0], H[:, 1, 1] = half, -half
    H[:, 0, 1], H[:, 1, 0] = f, f.conj()
    if deep:
        H[:, 2, 2] = -6.0
        H[:, 0, 2], H[:, 2, 0] = 0.5 * f, 0.5 * f.conj()
    return H


def centre(zA, zB, half, bias=0.0, deep=False):
    """Sum of occupied Wannier centres over c (modulo 1), and the gap in eV."""
    w, v = np.linalg.eigh(bloch(zA, zB, half, bias, deep))
    nocc = w.shape[1] - 1
    occ = v[:, :, :nocc]
    tau = np.array([zA, zB, zB][:nocc + 1]) / c
    shift = np.exp(-1j * 2 * np.pi / N_K * tau)[:, None]
    overlap = occ.conj().transpose(0, 2, 1) @ (shift * np.roll(occ, -1, axis=0))
    phase = np.angle(np.prod(np.linalg.det(overlap)))
    return -phase / (2 * np.pi), w[:, nocc].min() - w[:, nocc - 1].max()


def follow(path):
    """Continuous displacement of the centres over c along a path; least gap."""
    data = np.array([centre(*point) for point in path])
    x = np.unwrap(2 * np.pi * data[:, 0]) / (2 * np.pi)
    return x[-1] - x[0], data[:, 1].min()


# --- electronic cycle at fixed cores, from Berry phases ---
bias_amp = 0.6
angles = np.linspace(0, 2 * np.pi, 121)
dx_pump, gap_pump = follow([(0, c / 2, half_split * np.cos(th),
                             bias_amp * np.sin(th)) for th in angles])
dx_idle, gap_idle = follow([(0, c / 2, half_split * (2 + np.cos(th)),
                             bias_amp * np.sin(th)) for th in angles])
assert min(gap_pump, gap_idle) > 1.0
Q_paired = -2 * dx_pump
Q_one_spin = -(dx_pump + dx_idle)      # both spins are driven; only one encircles the gap closing
assert abs(abs(Q_paired) - 2) < 1e-6
assert abs(abs(Q_one_spin) - 1) < 1e-6


# --- same cycle from the integrated adiabatic current ---
def pump_matrix(th, kc):
    return bloch(0, c / 2, half_split * np.cos(th), bias_amp * np.sin(th), kc=kc)


step = 1e-4
moved = 0.0
for th in angles[:-1]:
    w, v = np.linalg.eigh(pump_matrix(th, kappa))
    d_th = (pump_matrix(th + step, kappa) - pump_matrix(th - step, kappa)) / (2 * step)
    d_k = (pump_matrix(th, kappa + step) - pump_matrix(th, kappa - step)) / (2 * step)
    low, high = v[:, :, 0], v[:, :, 1]
    m_th = np.einsum('ki,kij,kj->k', low.conj(), d_th, high)
    m_k = np.einsum('ki,kij,kj->k', high.conj(), d_k, low)
    moved += np.sum(-2 * np.imag(m_th * m_k) / (w[:, 0] - w[:, 1])**2)
moved *= (2 * np.pi / N_K) * (angles[1] - angles[0]) / (2 * np.pi)
Q_current = -2 * moved
assert abs(Q_current - Q_paired) < 1e-4

# --- each core species slides through one lattice vector ---
slide = np.linspace(0, c, 121)
zB0 = c / 2 + u_polar
response = {}
for deep in (False, True):
    xa, gap_a = follow([(s, zB0, half_split, 0.0, deep) for s in slide])
    xb, gap_b = follow([(0, zB0 + s, half_split, 0.0, deep) for s in slide])
    assert min(gap_a, gap_b) > 1.0
    response[deep] = (xa, xb)
slides = {}
for ZA, ZB, deep in ((1, 1, False), (1, 3, True), (2, 2, True)):
    xa, xb = response[deep]
    charges = (ZA - 2 * xa, ZB - 2 * xb)
    assert all(abs(q - round(q)) < 1e-6 for q in charges)
    spacing = math.gcd(2, *(abs(round(q)) for q in charges))
    assert spacing == math.gcd(2, ZA, ZB)
    slides[(ZA, ZB)] = (*charges, spacing)


# --- finite open chains: dipole per added cell, straight from the density ---
def dipole(n, zA, zB):
    pA, pB = np.arange(n) * c + zA, np.arange(n) * c + zB
    T = hop(pB[None, :] - pA[:, None])
    eye = half_split * np.eye(n)
    v = np.linalg.eigh(np.block([[eye, T], [T.T, -eye]]))[1]
    density = 2 * np.sum(v[:, :n]**2, axis=1)
    pos = np.concatenate([pA, pB])
    return (pos.sum() - density @ pos) / c          # both cores carry charge 1


def slope(zA, zB):
    return (dipole(60, zA, zB) - dipole(40, zA, zB)) / 20


def fold(value, spacing):
    return value - spacing * round(value / spacing)


def berry_P(u):
    return (c / 2 + u) / c - 2 * centre(0, c / 2 + u, half_split)[0]


chain_plus, chain_minus = slope(0, c / 2 + u_polar), slope(0, c / 2 - u_polar)
chain_moved = slope(c, c / 2 + u_polar)             # A carried to the other end
P_plus, P_minus, P_zero = berry_P(u_polar), berry_P(-u_polar), berry_P(0.0)
assert abs(fold(chain_plus - P_plus, 2)) < 1e-4
assert abs(fold(chain_minus - P_minus, 2)) < 1e-4
end_change = chain_moved - chain_plus
assert abs(end_change - 1) < 1e-6

# --- inversion symmetry: the branch set must equal its own negative ---
assert abs(abs(fold(P_zero, 1)) - 0.5) < 1e-6
assert abs(fold(2 * P_zero, 1)) < 1e-6              # spacing 1 is consistent
assert abs(abs(fold(2 * P_zero, 2)) - 1) < 1e-6     # spacing 2 is not
P_zero_even = 2 * 0.5 - 2 * centre(0, c / 2, half_split, 0.0, True)[0]
assert abs(fold(2 * P_zero_even, 2)) < 1e-6         # even cores: 2 is consistent

# --- switching: followed path against choices made from end points alone ---
us = np.linspace(-u_polar, u_polar, 41)
dx_switch, _ = follow([(0, c / 2 + u, half_split) for u in us])
switch = 2 * u_polar / c - 2 * dx_switch
pick_single, pick_double = fold(P_plus - P_minus, 1), fold(P_plus - P_minus, 2)
assert abs(switch - (chain_plus - chain_minus)) < 1e-4
assert abs(pick_double - switch) < 1e-6
assert 0.5 < abs(switch) < 1 and abs(pick_single - switch) > 0.9


# --- sizes of neglected effects ---
def spontaneous(u, half):
    shift = fold(centre(0, c / 2 + u, half)[0] - 0.5, 1)
    return 2 * shift - u / c


def occupation_B(u, half):
    v = np.linalg.eigh(bloch(0, c / 2 + u, half))[1]
    return 2 * np.mean(np.abs(v[:, 1, 0])**2)


Ps = spontaneous(u_polar, half_split)
assert abs(2 * Ps - abs(switch)) < 1e-6
U = 3.0                                            # on-site repulsion, eV
n0, half_mf = occupation_B(0, half_split), half_split
for _ in range(60):
    target = half_split - U * (occupation_B(u_polar, half_mf) - n0) / 2
    half_mf = 0.5 * (half_mf + target)
assert abs(half_mf - target) < 1e-8
Ps_mf = spontaneous(u_polar, half_mf)
side = 0.4                                         # sideways modulation, eV
Ps_side = np.mean([spontaneous(u_polar, half_split + side * np.cos(q))
                   for q in 2 * np.pi * (np.arange(16) + 0.5) / 16])
rms = 0.008                                        # thermal displacement, nm
nodes, weights = np.polynomial.hermite.hermgauss(7)
Ps_warm = sum(wt * spontaneous(u_polar + math.sqrt(2) * rms * x, half_split)
              for x, wt in zip(nodes, weights)) / math.sqrt(math.pi)

unit = const.e / (a * 1e-9)**2 * 100               # e/a^2 in uC/cm2
strain = 0.01
half_shift = 0.5 * unit * (1 - 1 / (1 + strain)**2)
eps_r, field, T_use = 50.0, 0.5, 300.0             # field in MV/cm, T in K
depol = Ps * unit * 0.01 / (const.epsilon_0 * eps_r) * 1e-8
induced = const.epsilon_0 * (eps_r - 1) * field * 1e8 * 100
gap0 = centre(0, c / 2, half_split)[1]
gap_polar = centre(0, c / 2 + u_polar, half_split)[1]
tunnel = math.pi * (gap0 / 2)**2 / (t_ref * c * field * 0.1)
carriers = math.exp(-gap0 * const.e / (2 * const.k * T_use))

print(f"cell edges a, c: {a:.2f}, {c:.2f} nm")
print(f"row offset, hopping decay length: {offset:.2f}, {decay:.2f} nm")
print(f"reference hopping, half site splitting: {t_ref:.2f}, {half_split:.2f} eV")
print(f"polar displacement of B: {u_polar:.3f} nm")
print(f"gap, centred and polar: {gap0:.3f}, {gap_polar:.3f} eV")
print(f"single quantum e/a^2: {unit:.2f} uC/cm2")
print(f"double quantum 2e/a^2: {2 * unit:.2f} uC/cm2")
print(f"paired pump, Berry phase: {Q_paired:.5f} e")
print(f"paired pump, integrated current: {Q_current:.5f} e")
print(f"pump with only one spin encircling the gap closing: {Q_one_spin:.5f} e")
for (ZA, ZB), (qa, qb, g) in slides.items():
    print(f"cores ({ZA},{ZB}): slide A {qa:.4f} e, slide B {qb:.4f} e, spacing {g} e")
print(f"chain dipole per cell, +u: {chain_plus:.5f} e c")
print(f"chain dipole per cell, -u: {chain_minus:.5f} e c")
print(f"chain dipole per cell, +u, A moved to far end: {chain_moved:.5f} e c")
print(f"change from moving A to far end: {end_change:.5f} e c")
print(f"Berry P at +u: {P_plus:.5f} e/a^2")
print(f"Berry P at -u: {P_minus:.5f} e/a^2")
print(f"centred P, odd cores, size modulo 1: {abs(fold(P_zero, 1)):.5f} e/a^2")
print(f"centred P, cores (2,2), size modulo 2: {abs(fold(P_zero_even, 2)):.5f} e/a^2")
print(f"switching -u to +u, followed: {switch:.5f} e/a^2 = {switch * unit:.2f} uC/cm2")
print(f"end-point choice, spacing 2: {pick_double * unit:.2f} uC/cm2")
print(f"end-point choice, spacing 1: {pick_single * unit:.2f} uC/cm2")
print(f"spontaneous polarization, size: {Ps * unit:.2f} uC/cm2")
print(f"with repulsion U = {U:.1f} eV in mean field: {Ps_mf * unit:.2f} uC/cm2")
print(f"with sideways modulation {side:.1f} eV: {Ps_side * unit:.2f} uC/cm2")
print(f"with thermal rms displacement {rms:.3f} nm: {Ps_warm * unit:.2f} uC/cm2")
print(f"half-quantum shift at {100 * strain:.0f} % in-plane strain: {half_shift:.2f} uC/cm2")
print(f"relative permittivity chosen: {eps_r:.0f} (no unit)")
print(f"linear depolarizing field, no electrodes, half charge per surface cell compensated: {depol:.2f} MV/cm")
print(f"drive field chosen: {field:.1f} MV/cm")
print(f"field-induced polarization: {induced:.2f} uC/cm2")
print(f"Landau-Zener estimate of tunnelling exponent at drive field, centred: {tunnel:.1f} (no unit)")
print(f"thermal carrier factor at {T_use:.0f} K: {carriers:.1e} (no unit)")
print("tests ok")
```

Running it gives:

```
cell edges a, c: 0.40, 0.41 nm
row offset, hopping decay length: 0.20, 0.04 nm
reference hopping, half site splitting: 1.50, 1.00 eV
polar displacement of B: 0.025 nm
gap, centred and polar: 2.000, 3.386 eV
single quantum e/a^2: 100.14 uC/cm2
double quantum 2e/a^2: 200.27 uC/cm2
paired pump, Berry phase: 2.00000 e
paired pump, integrated current: 2.00000 e
pump with only one spin encircling the gap closing: 1.00000 e
cores (1,1): slide A 1.0000 e, slide B -1.0000 e, spacing 1 e
cores (1,3): slide A 1.0000 e, slide B -1.0000 e, spacing 1 e
cores (2,2): slide A 2.0000 e, slide B -2.0000 e, spacing 2 e
chain dipole per cell, +u: -0.79118 e c
chain dipole per cell, -u: -0.20882 e c
chain dipole per cell, +u, A moved to far end: 0.20882 e c
change from moving A to far end: 1.00000 e c
Berry P at +u: 1.20882 e/a^2
Berry P at -u: -0.20882 e/a^2
centred P, odd cores, size modulo 1: 0.50000 e/a^2
centred P, cores (2,2), size modulo 2: 1.00000 e/a^2
switching -u to +u, followed: -0.58237 e/a^2 = -58.32 uC/cm2
end-point choice, spacing 2: -58.32 uC/cm2
end-point choice, spacing 1: 41.82 uC/cm2
spontaneous polarization, size: 29.16 uC/cm2
with repulsion U = 3.0 eV in mean field: 27.41 uC/cm2
with sideways modulation 0.4 eV: 29.61 uC/cm2
with thermal rms displacement 0.008 nm: 28.19 uC/cm2
half-quantum shift at 1 % in-plane strain: 0.99 uC/cm2
relative permittivity chosen: 50 (no unit)
linear depolarizing field, no electrodes, half charge per surface cell compensated: 6.59 MV/cm
drive field chosen: 0.5 MV/cm
field-induced polarization: 2.17 uC/cm2
Landau-Zener estimate of tunnelling exponent at drive field, centred: 102.2 (no unit)
thermal carrier factor at 300 K: 1.6e-17 (no unit)
tests ok
```
